# Unit-Transmission Resonances of a Finite Acoustic Superlattice

**Q:** I am told that a superlattice of $N$ identical cells lets sound through without any reflection at $N-1$ frequencies in each passband. Every interface reflects, so why should adding interfaces ever restore full transmission? Start with what you assume.

**A:** The waves are plane and longitudinal, at normal incidence on flat, perfectly bonded layers. The layers are linear, elastic and lossless, and for now the same medium lies on both sides of the stack. With time factor $e^{-i\omega t}$, the displacement $u$ and stress $\sigma$ obey

$$\sigma=\rho v^2u',\qquad \sigma'=-\rho\omega^2u ,$$

where $\rho$ is the density, $v$ the sound speed and the prime means $d/dx$. Both $u$ and $\sigma$ are continuous at an interface. Let $Z=\rho v$ be the impedance, $Z_0$ its value outside, and $s=\sigma/(\omega Z_0)$.

In a uniform layer of thickness $d$, let $k=\omega/v$ and $\theta=kd$. The solution with values $u_0,\sigma_0$ at the left face is

$$u(x)=u_0\cos kx+\frac{\sigma_0}{\rho v^2k}\sin kx .$$

Since $\rho v^2k=\omega Z$, the second coefficient is $s_0Z_0/Z$. Differentiating and multiplying by $\rho v^2/(\omega Z_0)$ gives $s(x)=-(Z/Z_0)u_0\sin kx+s_0\cos kx$. With $z=Z/Z_0$, the layer therefore acts as

$$\begin{pmatrix}u\\s\end{pmatrix}_{\rm right}=\begin{pmatrix}\cos\theta&\sin\theta/z\\-z\sin\theta&\cos\theta\end{pmatrix}\begin{pmatrix}u\\s\end{pmatrix}_{\rm left}.$$

The matrix is real and its determinant is $\cos^2\theta+\sin^2\theta=1$. A cell is a product of such matrices, the leftmost layer acting first, so its matrix

$$M=\begin{pmatrix}A&B\\C&D\end{pmatrix}$$

is also real with $AD-BC=1$.

**Q:** That matrix connects displacements and stresses. How do you get a transmission from it?

**A:** An incident wave of unit amplitude and a reflected wave $r$ give $u=1+r$ and $s=i(1-r)$ at the left face. The transmitted wave gives $(t,it)$ at the right face. Inverting $M$,

$$\begin{pmatrix}1+r\\i(1-r)\end{pmatrix}=\begin{pmatrix}D&-B\\-C&A\end{pmatrix}\begin{pmatrix}t\\it\end{pmatrix}.$$

The first row is $1+r=(D-iB)t$. The second, divided by $i$, is $1-r=(A+iC)t$. Adding them eliminates $r$:

$$2=t\,[A+D+i(C-B)].$$

The outer media are equal, so the transmitted energy fraction is $T=|t|^2$, and

$$\frac1T=\frac{(A+D)^2+(C-B)^2}{4}.$$

Now use $(A+D)^2=(A-D)^2+4AD$ and $(C-B)^2=(B+C)^2-4BC$. The two extra terms add to $4(AD-BC)=4$. Hence

$$\frac1T-1=W,\qquad W=\frac{(A-D)^2+(B+C)^2}{4}.$$

$W$ measures the failure of one cell to transmit. It vanishes when the cell is reflectionless in the chosen outer medium.

**Q:** For $N$ cells you need $M^N$. Surely its elements become a long polynomial?

**A:** They do, but the polynomial has a closed form. Define $\cos\phi=\tfrac12{\rm tr}\,M$. A $2\times2$ matrix satisfies its own characteristic equation, which for unit determinant reads

$$M^2=2\cos\phi\,M-I .$$

With $U_{n-1}=\sin n\phi/\sin\phi$, the claim is

$$M^n=U_{n-1}M-U_{n-2}I .$$

It holds for $n=1$, because $U_0=1$ and $U_{-1}=0$. If it holds for $n$, multiplication by $M$ gives

$$M^{n+1}=U_{n-1}(2\cos\phi\,M-I)-U_{n-2}M=(2\cos\phi\,U_{n-1}-U_{n-2})M-U_{n-1}I .$$

The identity $\sin(n+1)\phi+\sin(n-1)\phi=2\cos\phi\sin n\phi$ turns the bracket into $U_n$. This completes the induction; it is Chebyshev's identity.

The multiple of $I$ contributes equally to the two diagonal elements and nothing off the diagonal. It drops out of both $A-D$ and $B+C$, each of which is simply multiplied by $U_{N-1}$. Therefore

$$\boxed{\frac1{T_N}-1=W\,\frac{\sin^2N\phi}{\sin^2\phi}}$$

When $|{\rm tr}\,M|<2$, $\phi$ is real and is the Bloch phase per cell. At

$$\phi=\frac{m\pi}{N},\qquad m=1,\dots,N-1,$$

the numerator vanishes, the denominator does not, and $T_N=1$.

**Q:** The algebra is clear, but where did the reflections go?

**A:** When every stack of up to $N$ cells reflects weakly, the leading-order reflected amplitude is a sum of equally large contributions whose phases change from cell to cell by $2\phi$ or $-2\phi$, depending on the band and up to multiples of $2\pi$. Its size is proportional to

$$\left|\sum_{n=0}^{N-1}e^{2in\phi}\right|=\left|\frac{\sin N\phi}{\sin\phi}\right| .$$

At a resonance these phasors form a closed polygon. For $N=2$ the single resonance is $\phi=\pi/2$, where the two contributions are opposite.

Without the weak-reflection assumption, insert $\phi=m\pi/N$ in Chebyshev's identity. Then $U_{N-1}=0$ and $U_{N-2}=\sin(m\pi-\phi)/\sin\phi=-(-1)^m$, so

$$M^N=(-1)^mI .$$

The stack hands displacement and stress across unchanged, apart from a common sign. These frequencies therefore do not depend on which medium surrounds the stack.

**Q:** You have $N-1$ phases, not $N-1$ frequencies. If $\phi(\omega)$ turned back inside a passband, some phases would occur twice and others might be missed.

**A:** That requires a proof. Write the wave equations as

$$y'=\omega JHy,\quad y=\begin{pmatrix}u\\s\end{pmatrix},\quad J=\begin{pmatrix}0&1\\-1&0\end{pmatrix},\quad H=\begin{pmatrix}\alpha&0\\0&\beta\end{pmatrix},$$

with $\alpha=\rho/Z_0$, $\beta=Z_0/(\rho v^2)$ and so $\alpha\beta=1/v^2$. Let $Y(x)$ be the matrix from the left end of the cell to $x$. Then $Y'=\omega JHY$, and differentiation with respect to $\omega$ gives

$$(\partial_\omega Y)'=\omega JH\,\partial_\omega Y+JHY .$$

Put $\partial_\omega Y=YQ$ with $Q=0$ at the left end. The terms in $\omega JH$ cancel, leaving $Q'=Y^{-1}JHY$. Because $\det Y=1$, $YJY^T=J$, or $Y^{-1}J=JY^T$. Integrating over the cell,

$$\frac{dM}{d\omega}=MJG,\qquad G=\int Y^THY\,dx ,$$

where $G$ is symmetric and positive definite.

Inside a passband write $M=\cos\phi\,I+\sin\phi\,K$ with $0<\phi<\pi$. Then ${\rm tr}\,K=0$, and $\det M=\cos^2\phi+\sin^2\phi\det K=1$ forces $\det K=1$. For such a matrix,

$$K=\begin{pmatrix}p&q\\g&-p\end{pmatrix},\qquad KJ=\begin{pmatrix}-q&p\\p&g\end{pmatrix},\qquad \det(KJ)=1 .$$

A symmetric matrix with positive determinant has two eigenvalues of one sign. Thus $KJ=\eta S$, with $S$ positive definite, $\det S=1$ and $\eta=\pm1$. By continuity $\eta$ cannot change within the band.

Take the trace of $dM/d\omega$. The trace of $JG$ vanishes, being that of an antisymmetric times a symmetric matrix. What remains is

$$-2\sin\phi\,\frac{d\phi}{d\omega}=\eta\sin\phi\,{\rm tr}(SG),\qquad\left|\frac{d\phi}{d\omega}\right|=\frac12{\rm tr}(SG).$$

By cyclic permutation, ${\rm tr}(SG)=\int{\rm tr}(\tilde SH)\,dx$ with $\tilde S=YSY^T$, again positive definite with unit determinant. Its diagonal elements satisfy $\tilde S_{11}\tilde S_{22}=1+\tilde S_{12}^2\ge1$, so

$${\rm tr}(\tilde SH)=\alpha\tilde S_{11}+\beta\tilde S_{22}\ge2\sqrt{\alpha\beta\,\tilde S_{11}\tilde S_{22}}\ge\frac2v .$$

The result is

$$\left|\frac{d\phi}{d\omega}\right|\ge\tau,\qquad\tau=\int\frac{dx}{v},$$

where $\tau$ is the one-way transit time through a cell. The phase moves monotonically, at least as fast as in a uniform medium of that transit time. A band with $0<\phi<\pi$ throughout its interior cannot be wider than $\pi/\tau$ in $\omega$, and at each end $|\cos\phi|=1$. Hence $\phi$ crosses the whole interval between 0 and $\pi$ once, and each of the $N-1$ phases occurs once.

**Q:** Then are there $N-1$ frequencies of unit transmission, and no others?

**A:** Not in general. The boxed formula also gives $T_N=1$ when $W=0$. In that case $A=D$ and $B=-C$, so $M$ is a rotation and $|{\rm tr}\,M|\le2$. Such a point cannot lie inside a gap, but it can lie inside a passband.

Consider a cell of layer $a$ followed by layer $b$, with $a$ also the outer medium. Let $z=Z_b/Z_a$, $c_j=\cos\theta_j$ and $s_j=\sin\theta_j$. Multiplying the matrices,

$$M=\begin{pmatrix}c_ac_b-s_as_b/z&s_ac_b+c_as_b/z\\-s_ac_b-zc_as_b&c_ac_b-zs_as_b\end{pmatrix}.$$

Half the trace is

$$\cos\phi=c_ac_b-\tfrac12\left(z+\frac1z\right)s_as_b .$$

Also $A-D=(z-1/z)s_as_b$ and $B+C=-(z-1/z)c_as_b$. Squaring and adding removes $\theta_a$:

$$W=\tfrac14\left(z-\frac1z\right)^2\sin^2\theta_b .$$

When $\theta_b=\pi$, layer $b$ is half a wavelength thick and each cell is reflectionless by itself. This adds a point to the $N-1$, unless it coincides with one of them. It belongs to the outer medium as well as to the cell, unlike the Bloch-phase points.

There is a second exception. If $M=\pm I$ at some frequency, a gap has closed. That point is transparent too, so the two joined bands contain $2(N-1)+1=2N-1$ Bloch-related points. Zero frequency, where $M=I$, is left out of the count.

**Q:** Put in numbers. I want to see whether the resonances matter in a real pair of materials.

**A:** Take ten periods of 6 nm GaAs and 4 nm AlAs within GaAs. Rough densities are 5.3 and 3.8 g/cm³, and rough longitudinal speeds 4.7 and 5.7 km/s. The impedances are 24.91 and 21.66 in units of $10^6$ kg/(m² s), a ratio of 1.150. The transit time is

$$\tau=\frac{6}{4.7}+\frac{4}{5.7}=1.978\ {\rm ps}.$$

At 200 GHz the layer phases are $\theta_a=1.6042$ and $\theta_b=0.8819$, so

$$\cos\phi=(-0.0334)(0.6357)-1.0098(0.9994)(0.7719)=-0.800 .$$

Thus $\phi=2.499$ rad and $\sin10\phi/\sin\phi=-0.245$. The contrast factor $\frac14(1.150-1/1.150)^2$ is $0.0197$, giving $W=0.0197(0.772)^2=0.0117$ and

$$T_{10}=\frac1{1+0.0117(0.245)^2}=0.9993 .$$

The first band runs from 0 to 242.6 GHz. Its nine resonances begin at 25.2, 50.4 and 75.6 GHz and end at 201.2 and 225.5 GHz. The phase-rate bound says that neighbours are at most $1/(2N\tau)=25.3$ GHz apart. The last pair is 24.3 GHz apart, because the phase runs faster near the edge.

**Q:** A transmission of 0.9993 away from resonance is hardly a dramatic contrast with 1.

**A:** Agreed. Since $\sin^2N\phi\le1$, the formula gives within a band

$$T_N\ge\frac1{1+W/\sin^2\phi}.$$

With this weak contrast the dip between the first two resonances, at 37.9 GHz, reaches 0.9974. The dip between the last two reaches 0.9384. The peaks have unit height, but most of them stand on a nearly transparent background.

At low frequency both $W$ and $\sin^2\phi$ vanish as $\omega^2$, so their ratio stays finite. Here $\theta_b/\phi\approx(4/5.7)/1.978=0.355$, and the lower bound is about $1/(1+0.0197\times0.355^2)=0.9975$, close to the dip at 37.9 GHz.

At an open band edge, $\sin^2N\phi/\sin^2\phi$ tends to $N^2$. With $W=0.01513$ at the upper edge of the first band,

$$T_{10}=\frac1{1+100\times0.01513}=0.398 .$$

Beyond it $\phi=\pi+i\kappa$, and the sine ratio becomes $\sinh N\kappa/\sinh\kappa$ in magnitude. In the middle of the gap, at 252.7 GHz, $\kappa=0.1255$ and $T_{10}=0.278$. Ten periods make a poor mirror here because $N\kappa$ is only about 1.3. For $N\kappa\gg1$ the transmission falls as $e^{-2N\kappa}$.

**Q:** Has the counting been tested without assuming the Bloch phases?

**A:** Yes. A search for $T=1$ used the input impedance of the whole stack, worked backwards layer by layer. It found 9, 9 and 10 points in the first three bands, and the same counts with half as many starting frequencies. The tenth point in band 3 is at

$$f=\frac{v_b}{2d_b}=\frac{5.7}{8}\ {\rm THz}=712.5\ {\rm GHz},$$

the half-wave condition in AlAs. With the stack fixed and the outer impedance changed to $40\times10^6$ kg/(m² s), that point drops to $T=0.928$ and nine remain. In a separate case with 7.277 nm AlAs, the two layers have equal transit times. Both are half-wave layers at the second gap, which closes, and the joined band has 19 points.

The transmission formula was also compared with direct matching of all wave amplitudes for 300 random three-layer cells, 204 in bands and 96 in gaps, with two to eight periods. The largest difference in $T$ was $2.2\times10^{-14}$. In the 204 band cases the smallest $|d\phi/d\omega|/\tau$ was 1.0021, consistent with the bound.

**Q:** My substrate and my detector layer are different materials. Do I still get unity?

**A:** Not at the Bloch-phase resonances. There $M^N=\pm I$, so the outer media behave as if in direct contact. For an exit impedance $Z_1$, continuity gives $1+r=\pm t$ and $Z_0(1-r)=\pm Z_1t$. Multiplying the first by $Z_0$ and adding gives $t=\pm2Z_0/(Z_0+Z_1)$. The energy flux carries a factor $Z_1/Z_0$, so

$$T=\frac{Z_1}{Z_0}|t|^2=\frac{4Z_0Z_1}{(Z_0+Z_1)^2}.$$

From GaAs into AlAs this is 0.995; into the medium of impedance $40\times10^6$ kg/(m² s) it is 0.946. For the GaAs/AlAs cell above, these points are then no longer the transmission maxima: at some other frequencies the stack partly matches the two media and transmits more. This is not a general rule. A uniform slab whose impedance lies outside the range between $Z_0$ and $Z_1$ keeps its maxima at these points. A free far surface has $Z_1=0$ and transmits nothing.

**Q:** And how far is a grown superlattice from this model?

**A:** Layers a few nanometres thick and frequencies of hundreds of GHz are the regime in which GaAs/AlAs superlattices are studied with ultrashort laser pulses. The material values above are rough, so the absolute frequencies are no better than a few per cent. The depths of the dips and of the gap are much less certain, because they depend on the small difference between the impedances. With densities of 5.317 and 3.76 g/cm³ and speeds of 4.73 and 5.65 km/s, the impedance ratio becomes 1.184, the first gap widens from 20.2 to 24.5 GHz, and the transmission in its middle falls from 0.278 to 0.173. The following estimates concern the ninth resonance, at 225.5 GHz, where the ideal transmission is 1.

- Damping: an assumed energy mean free path of 5 µm lowers $T$ to 0.977. A single passage through 100 nm would give 0.980. Most of the extra loss comes from a longer stay in the stack near the band edge: the group delay at this resonance is about 1.15 times the bare transit time.
- Thickness: let each layer independently be one monolayer (about 0.28 nm) thin or thick, with probability one quarter each, and otherwise correct. At fixed frequency, 500 such stacks have mean $T\approx0.98$. The lowest value depends on the random sample and lies around 0.81 to 0.87. Each error is uniform across the layer, so lateral roughness and its scattering are not included.
- Lattice dispersion: a chain with one mass per monolayer, at fixed impedances, lowers this resonance by 0.06 GHz. The last resonance of band 3, at 732.8 GHz, falls by 2.1 GHz. These sizes depend on the chain model. With two atomic planes per monolayer, as along [001] in these crystals, and nearest-neighbour springs, the shifts are only 0.02 and 0.6 GHz. In band 3 the shift is thus a few per cent of the 25 GHz spacing.
- Direction: if the sound speeds did not depend on direction, incidence at 10° in GaAs would raise the resonance by about 4 GHz through the layer phases alone. Elastic anisotropy and coupling to shear waves are omitted. In these cubic crystals they can make the shift more than twice as large.

**Q:** Does this, then, tell me the thermal conductivity of the superlattice?

**A:** No. At 300 K the frequency scale $k_BT_{\rm temp}/h$ is 6.25 THz, about eight times the top of the third band. Heat also arrives over a range of angles, and even the isotropic estimate of a 4 GHz shift at 10° is a sixth of the resonance spacing. A conductivity needs the spectrum, all polarizations and directions, and scattering. The formula describes a coherent, nearly normal beam whose phase survives the stack. The numerical output gives the remaining resonances of the first three bands, and the dips between neighbouring resonances of the first.

## Computed results

```
random cells: in band 204, in gap 96
largest |T formula - T matched|: 2.2e-14
smallest (dphi/domega)/tau found: 1.0021
GaAs: 5.3 g/cm3, 4.7 km/s, 6.0 nm, Z = 24.91e6 kg/(m2 s)
AlAs: 3.8 g/cm3, 5.7 km/s, 4.0 nm, Z = 21.66e6 kg/(m2 s)
periods N = 10, stack length = 100 nm
impedance ratio ZA/ZB = 1.1500
cell transit time tau = 1.9784 ps
1/(2 tau) = 252.74 GHz
sample frequency: 200 GHz
  theta_A = 1.60422 rad, theta_B = 0.88185 rad
  cos phi = -0.80028, phi = 2.49856 rad
  W = 0.011722, sin(N phi)/sin(phi) = -0.24454
  T formula = 0.999300, T matched = 0.999300
band 1: 0.00 to 242.56 GHz, unit points 9 (half grid 9)
band 2: 262.73 to 496.69 GHz, unit points 9 (half grid 9)
band 3: 514.47 to 755.91 GHz, unit points 10 (half grid 10)
band 1 Bloch resonances (GHz): 25.22 50.43 75.64 100.84 126.02 151.16 176.24 201.16 225.46
band 2 Bloch resonances (GHz): 279.83 304.12 329.02 354.08 379.18 404.30 429.38 454.34 478.83
band 3 Bloch resonances (GHz): 532.34 556.84 581.82 606.93 632.10 657.28 682.48 707.68 732.84
band 1 dips (GHz): 37.9 63.2 88.5 113.8 139.1 164.4 189.8 215.2
band 1 dip T: 0.9974 0.9970 0.9964 0.9954 0.9934 0.9892 0.9786 0.9384
extra unit point, band 3: 712.50 GHz
outer Z = 40e6 kg/(m2 s): band 3 unit points 9, T at extra point 0.9282
closed second gap: AlAs 7.277 nm, unit points in merged band 19
upper edge of band 1: W = 0.01513, T = 0.3979
middle of gap 1: 252.65 GHz, kappa = 0.12552 per cell, T = 0.2779
resonant T, GaAs to AlAs exit: 0.9951
resonant T, GaAs to Z = 40e6 exit: 0.9460
neglected effects at 225.46 GHz:
  damping, assumed mean free path 5 um: T = 0.9766
  exp(-length/mean free path) = 0.9802
  thickness errors of one monolayer (0.283 nm): mean T = 0.9813, lowest = 0.8084
  lattice dispersion shift: -0.060 GHz
  same at 732.84 GHz: -2.077 GHz
  10 degree incidence, phase only: +4.08 GHz
thermal frequency kT/h at 300 K: 6.251 THz
```
